\section*{Question}

A vertical fin of a $\beta$-Ga$_2$O$_3$ trench-MOS Schottky diode has width $w$ and depth $d$. The Schottky contact closes it at the top, metal-covered trench walls bound it on both sides, and it opens into the drift layer at the bottom. Under reverse bias the fin is depleted. Find the field $E_s$ at the centre of the Schottky contact, including the part of the drift field that reaches it, and evaluate it for a model fin.

\section*{Premises and conventions}

The coordinate $x$ runs across the fin, with $x=0$ at its centre. The coordinate $y$ points down into the drift layer, with $y=0$ in the plane of the trench bottoms. The contact lies at $y=-d$, the walls at $x=\pm w/2$.

\begin{enumerate}
\item The structure is uniform along the fin, so the problem is two-dimensional.
\item Fin and drift layer contain ionised donors of uniform density $N$ and no other charge. The permittivity $\varepsilon$ is a uniform scalar, and $q>0$ is the elementary charge.
\item The trench dielectric has zero thickness and built-in potential differences are set to zero. Contact, walls and trench bottoms are then all at $\phi=0$.
\item There is one fin, and the trench bottoms and the depleted drift layer extend indefinitely. Far below the fin
\begin{equation}
\phi-\left(E_0y-\frac{qN}{2\varepsilon}y^2\right)\to0 .
\end{equation}
Thus $E_0>0$ is the drift field extrapolated to the plane of the trench bottoms.
\item The fin is deep: $t=e^{-\pi d/w}\ll1$. Terms of order $t^2$ are dropped at fixed $w$, $N$, $E_0$.
\end{enumerate}

Poisson's equation is $\nabla^2\phi=-qN/\varepsilon$. The required field is $E_s=\partial\phi/\partial y$ at $(0,-d)$, counted positive when the field vector points towards the contact.

\section*{Step 1: donor potential in Fourier form}

Far from both ends of a long slot the potential depends on $x$ alone and vanishes at the walls:
\begin{equation}
p(x)=\frac{qN}{2\varepsilon}\left(\frac{w^2}{4}-x^2\right)=\sum_{n=0}^{\infty}a_n\cos k_nx,\qquad k_n=\frac{(2n+1)\pi}{w}.
\end{equation}
Each cosine vanishes at the walls. Two integrations by parts, whose boundary terms vanish because $p$ and $\cos k_nx$ are zero there, give
\begin{equation}
a_n=\frac2w\int_{-w/2}^{w/2}p\cos k_nx\,dx=\frac{2qN}{\varepsilon wk_n^2}\int_{-w/2}^{w/2}\cos k_nx\,dx=\frac{4qN(-1)^n}{\varepsilon wk_n^3}.
\end{equation}
The sum needed in Step 4 is therefore
\begin{equation}
\sum_n k_na_n=\frac{4}{\pi^2}\frac{qNw}{\varepsilon}\sum_{n=0}^{\infty}\frac{(-1)^n}{(2n+1)^2}=\frac{4G}{\pi^2}\frac{qNw}{\varepsilon},
\end{equation}
where $G$ is Catalan's constant, 0.9160.

\section*{Step 2: the slot without its contact}

Remove the contact for the moment and continue the walls to $y\to-\infty$. Call the potential of this open structure $\Phi$. With $z=x+iy$, the Schwarz--Christoffel map from the half-plane $\mathrm{Im}\,\zeta>0$ is
\begin{equation}
\frac{dz}{d\zeta}=\frac w\pi\frac{\sqrt{\zeta^2-1}}{\zeta},\qquad
z=\frac w2+\frac w\pi\left[\sqrt{\zeta^2-1}-\arccos\frac1\zeta\right].
\end{equation}
The points $\zeta=\pm1$ are the lower corners of the walls, $\zeta=0$ is the remote end of the slot, and $z=(w/\pi)\zeta+O(1/\zeta)$ far below. The half-circle around $\zeta=0$ changes $z$ by $(w/\pi)\,i\,(i\pi)=-w$, which is the correct wall spacing.

On the fin axis $\zeta=i\eta$, and
\begin{equation}
y=\frac w\pi\left[\sqrt{1+\eta^2}-\operatorname{arsinh}\frac1\eta\right],\qquad
\eta=\frac2e\,e^{\pi y/w}\left[1+O(e^{2\pi y/w})\right]\quad(y\to-\infty).
\end{equation}
Here $e$ is the base of natural logarithms. On the walls $\zeta=\xi$ with $0<|\xi|<1$, and $y=(w/\pi)F(|\xi|)$ with
\begin{equation}
F(\xi)=\sqrt{1-\xi^2}-\operatorname{arcosh}\frac1\xi .
\end{equation}

The open potential is written as
\begin{equation}
\Phi=E_0\frac w\pi\,\mathrm{Im}\,\zeta-\frac{qN}{2\varepsilon}y^2+\frac{qN}{2\varepsilon}\left(\frac w\pi\right)^2v .
\end{equation}
The first term is harmonic, vanishes on the electrodes and tends to $E_0y$ far below. The second supplies the donor charge. The third must be harmonic and cancel the second on the electrodes, so $v=F^2$ for $|\xi|<1$ and $v=0$ for $|\xi|>1$. Poisson's integral for the half-plane provides such a $v$, which tends to zero far below. On the axis
\begin{equation}
v(i\eta)=\frac{2\eta}{\pi}\int_0^1\frac{F(\xi)^2}{\xi^2+\eta^2}\,d\xi .
\end{equation}

\section*{Step 3: amplitude of the slowest mode}

For small $\xi$, $F=L+O(\xi^2)$ with $L(\xi)=\ln\xi+1-\ln2$. The substitution $\xi=\eta e^s$ gives
\begin{equation}
\frac{2\eta}{\pi}\int_0^\infty\frac{L(\xi)^2}{\xi^2+\eta^2}d\xi=\frac1\pi\int_{-\infty}^{\infty}\frac{[L(\eta)+s]^2}{\cosh s}ds=L(\eta)^2+\frac{\pi^2}{4},
\end{equation}
because $\int ds/\cosh s=\pi$, $\int s^2ds/\cosh s=\pi^3/4$, and the term linear in $s$ is odd. Subtracting this from $v$ and letting $\eta\to0$ in the remainder yields
\begin{equation}
v(i\eta)=L(\eta)^2+\frac{\pi^2}{4}+\frac{2K}{\pi}\eta+o(\eta),\quad
K=\int_0^1\frac{F^2-L^2}{\xi^2}d\xi-\int_1^\infty\frac{L^2}{\xi^2}d\xi .
\end{equation}

To find $K$, cut both integrals off at a small $\delta$. The $L$ part is elementary:
\begin{equation}
\int_\delta^\infty\frac{L^2}{\xi^2}d\xi=\frac{L(\delta)^2+2L(\delta)+2}{\delta}.
\end{equation}
For the $F$ part put $S=\sqrt{1-\xi^2}$. Then $F'=S/\xi$, $F(1)=0$, and $S/\xi^2$ is the derivative of $-S/\xi-\arcsin\xi$. Two integrations by parts give
\begin{align}
\int_\delta^1\frac{F^2}{\xi^2}d\xi&=\frac{F(\delta)^2}{\delta}+2\int_\delta^1\frac{FS}{\xi^2}d\xi\\
&=\frac{F(\delta)^2+2F(\delta)}{\delta}+2\int_\delta^1\left(\frac{1-\xi^2}{\xi^2}+\frac{S\arcsin\xi}{\xi}\right)d\xi+o(1).
\end{align}
The rational part of the last integral, with its factor 2, contributes $2/\delta-4+o(1)$. In the other part set $\xi=\sin\theta$:
\begin{equation}
\int_0^{\pi/2}\frac{\theta\cos^2\theta}{\sin\theta}d\theta=\int_0^{\pi/2}\frac{\theta}{\sin\theta}d\theta-\int_0^{\pi/2}\theta\sin\theta\,d\theta=2G-1 .
\end{equation}
The first integral on the right is $2G$: with $u=\tan(\theta/2)$ it becomes $2\int_0^1(\arctan u)/u\,du$, and integrating the arctangent series term by term gives twice the sum in Step 1. All terms that diverge as $\delta\to0$ cancel, leaving
\begin{equation}
K=-4+2(2G-1)=4G-6 .
\end{equation}

On the axis $y^2=(w/\pi)^2[L(\eta)^2+o(\eta)]$, so the squared logarithms cancel in $\Phi$. The constant $\pi^2/4$ reproduces $p(0)=qNw^2/(8\varepsilon)$. What remains is
\begin{equation}
\Phi(0,y)-p(0)=\frac w\pi E_1\eta+o(\eta),\qquad
E_1=E_0-\frac{6-4G}{\pi^2}\frac{qNw}{\varepsilon}.
\end{equation}

Inside the slot $\Phi-p$ is harmonic, even in $x$ and zero on the walls. Poisson's integral lets $v$ grow no faster than a squared logarithm of $|\zeta|$, hence as a power of $|y|$. This excludes modes growing exponentially towards $y\to-\infty$, and
\begin{equation}
\Phi=p(x)+\sum_{n=0}^{\infty}b_n\cos(k_nx)\,e^{k_ny},\qquad b_0=\frac2e\frac w\pi E_1 .
\end{equation}
The value of $b_0$ follows from the relation between $\eta$ and $y$ in Step 2.

\section*{Step 4: closing the slot with the contact}

Write $\phi=\Phi+\chi$. The correction $\chi$ is harmonic, vanishes on walls and trench bottoms and far below, and equals $-\Phi$ on the contact.

Its size at the mouth follows from a comparison function. The function $g=-\mathrm{Im}(1/\zeta)$ is positive and harmonic, vanishes on walls and trench bottoms, and tends to zero far below. Deep in the slot its leading part is $(e/2)e^{-\pi y/w}\cos(\pi x/w)$. On the contact both $|\Phi|$ and $tg$ are therefore comparable with $\cos(\pi x/w)$ or smaller, and $tg$ is bounded below by a positive multiple of it. Hence $|\Phi|\le\kappa tg$ there, with $\kappa$ independent of $d$ for deep slots. By the maximum principle $|\chi|\le\kappa tg$ everywhere. Since $g$ is bounded on the mouth $y=0$, the Fourier coefficients $m_n$ of $\chi(x,0)$ are $O(t)$.

With these boundary values, and $A_n=a_n+b_ne^{-k_nd}$, the solution in the slot is
\begin{equation}
\chi=\sum_n\cos(k_nx)\,\frac{A_n\sinh(k_ny)+m_n\sinh[k_n(y+d)]}{\sinh(k_nd)} .
\end{equation}
At $y=-d$ it equals $-\sum A_n\cos k_nx=-\Phi$, as required. Differentiating $\Phi+\chi$ at the centre of the contact gives
\begin{equation}
E_s=\sum_nk_n\left[b_ne^{-k_nd}+A_n\coth(k_nd)+\frac{m_n}{\sinh(k_nd)}\right].
\end{equation}
Here $\coth(k_nd)=1+O(t^2)$, the $m_n$ terms are $O(t^2)$, and the $b_n$ terms with $n\ge1$ are $O(t^3)$. Thus
\begin{equation}
E_s=\sum_nk_na_n+2k_0b_0t+O(t^2).
\end{equation}
The factor 2 arises because the contact adds to the incoming mode an equal derivative of its own.

\section*{Result}

Inserting the sum of Step 1 and the amplitude of Step 3,
\begin{equation}
\boxed{E_s=\frac{4G}{\pi^2}\frac{qNw}{\varepsilon}+C\,E_0\,e^{-\pi d/w}},\qquad
C=\frac4e\left[1-\frac{6-4G}{\pi^2}\frac{qNw}{\varepsilon E_0}\right],
\end{equation}
up to terms of order $e^{-2\pi d/w}$. The donor prefactor $4G/\pi^2$ is 0.371. For $0\le qNw/\varepsilon\le E_0$ the coefficient $C$ lies between 1.12 and 1.47, so it is of order one.

The drift field is shielded exponentially in $d/w$. The donor term does not depend on $d$: it is a floor set by the charge inside the fin. For $E_1>0$ the two terms are equal at the depth
\begin{equation}
d_*=\frac w\pi\ln\left[\frac{\pi^2}{4G}\frac{\varepsilon CE_0}{qNw}\right],
\end{equation}
provided the logarithm is positive. Beyond $d_*$ the floor is the larger term.

\section*{Numerical illustration}

The compiled static dielectric constant of Ga$_2$O$_3$ (space group 12) is 10.2 along $a^*$, from RF capacitance at room temperature (Gopalan 2020). The model uses it for both directions. The other parameters are assumed: $w=$ 400 nm, $d=$ 800 nm, $N=$ 3 × 10¹⁶ cm$^{-3}$ and $E_0=$ 2 × 10⁶ V/cm.

\begin{enumerate}
\item The donor field scale $qNw/\varepsilon$ is 2.13 × 10⁵ V/cm, and the floor $(4G/\pi^2)qNw/\varepsilon$ is 7.90 × 10⁴ V/cm.
\item The shielding factor $e^{-\pi d/w}$ is 0.00187, and $C$ is 1.43. The drift field contributes 5360 V/cm at the contact.
\item The sum is $E_s=$ 8.44 × 10⁴ V/cm, which is 4.22 percent of $E_0$.
\item The two contributions would be equal at $d_*=$ 457 nm. The model fin is deeper than this, so its donor term exceeds the drift term.
\end{enumerate}

In this model fin, removing the whole drift contribution by greater depth, at fixed $w$, $N$ and $E_0$, would lower $E_s$ by 6.35 percent.